# Volume scans with fixed k-point spacing and the analytic stress: a numerical check

```python
"""
Result under test: the analytic pressure of a crystal is -dF/dV at fixed REDUCED
k coordinates. A k-spacing rule changes the integer mesh divisions during a
volume scan, which puts a step into F(V) that the analytic pressure cannot see.

Model: simple cubic cell, lattice constant a, volume V = a^3, independent
electrons in a plane-wave basis, Hartree atomic units.
  kappa, m : reduced k coordinates and integer plane-wave indices
  U(G)     : -(DEPTH/V) exp(-WIDTH^2 G^2/2) for G != 0, and zero for G = 0
  F        : electronic free energy plus a smooth ionic term -C/a
  n        : number of mesh divisions along each reciprocal axis
Each k-point keeps the same plane waves at every volume: those that pass the
floating-point test |kappa+m|^2 <= CUTOFF. For n = 12 some waves lie exactly on
the limit and rounding drops some of them; keeping them all would change the
step F12-F13 by about 0.02 meV.
"""
from itertools import permutations, product
from math import ceil, pi, sqrt
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq
from scipy.special import expit

MEV = 1000 * pc["Hartree energy in eV"][0]
GPA = pc["Hartree energy"][0] / pc["Bohr radius"][0] ** 3 / 1e9
N_EL, DEPTH, WIDTH, KT = 3.0, 10.0, 1.0, 0.01
A_REF, N_REF, SPACING = 5.0, 20, 0.105
CUTOFF, LARGE_CUTOFF = 5.5, 9.5
CANDIDATES = np.array(list(product(range(-4, 5), repeat=3)), dtype=float)


class Mesh:
    """k-points, weights and a volume-independent plane-wave set per k-point."""

    def __init__(self, points, weights, cutoff=CUTOFF):
        self.points, self.weights = np.array(points), np.array(weights)
        sets = [CANDIDATES[np.sum((CANDIDATES + p) ** 2, axis=1) <= cutoff]
                for p in self.points]
        self.counts = np.array([len(s) for s in sets])
        size = self.counts.max()
        self.index = np.zeros((len(sets), size, 3))
        for row, s in zip(self.index, sets):
            row[:len(s)] = s
        # Unused slots are decoupled and moved far above the occupied states
        self.unused = np.arange(size)[None, :] >= self.counts[:, None]
        self.norm2 = sum((self.index[:, :, None, c] - self.index[:, None, :, c])
                         ** 2 for c in range(3))
        used = ~self.unused
        self.coupled = used[:, :, None] & used[:, None, :] & (self.norm2 > 0)


def reduced_mesh(n, cutoff=CUTOFF):
    """Gamma-centred mesh folded with the cubic point group."""
    points, weights = [], []
    for i in range(n // 2 + 1):
        for j in range(i + 1):
            for l in range(j + 1):
                signs = 1
                for x in (i, j, l):
                    signs *= 1 if (x == 0 or 2 * x == n) else 2
                points.append((i / n, j / n, l / n))
                weights.append(signs * len(set(permutations((i, j, l)))) / n**3)
    return Mesh(points, weights, cutoff)


def electrons(a, mesh, depth=DEPTH, kT=KT, points=None, forces=True):
    """Free energy, pressure at fixed kappa, and sum of 2wf<k.(k+G)>."""
    points = mesh.points if points is None else points
    volume, b = a**3, 2 * pi / a
    q = b * (points[:, None, :] + mesh.index)
    kinetic = 0.5 * np.sum(q**2, axis=2)
    g2 = b**2 * mesh.norm2
    potential = -(depth / volume) * np.exp(-0.5 * WIDTH**2 * g2) * mesh.coupled
    h = potential.copy()
    idx = np.arange(kinetic.shape[1])
    h[:, idx, idx] += kinetic + 1000.0 * mesh.unused
    if forces:
        eps, vec = np.linalg.eigh(h)
    else:
        eps = np.linalg.eigvalsh(h)
    eps = eps[:, :12]
    w = mesh.weights[:, None]
    mu = brentq(lambda x: 2 * np.sum(w * expit((x - eps) / kT)) - N_EL,
                -3.0, 5.0, xtol=1e-14)
    free = mu * N_EL - 2 * kT * np.sum(w * np.logaddexp(0, (mu - eps) / kT))
    if not forces:
        return free
    vec = vec[:, :, :12]
    occ = 2 * w * expit((mu - eps) / kT)
    dens = vec**2
    d_pot = potential * (-1 + WIDTH**2 * g2 / 3)
    dh = -2 / 3 * np.sum(kinetic[:, :, None] * dens, axis=1)
    dh += np.sum(vec * np.matmul(d_pot, vec), axis=1)
    pressure = -np.sum(occ * dh) / volume
    k_dot_q = np.sum(b * points[:, None, :] * q, axis=2)
    k_term = np.sum(occ * np.sum(k_dot_q[:, :, None] * dens, axis=1))
    return free, pressure, k_term


MESH = {n: reduced_mesh(n) for n in (3, 4, 12, 13, N_REF, 24, 25)}
C_ION = 3 * A_REF**4 * electrons(A_REF, MESH[N_REF])[1]


def total_energy(a, n):
    return electrons(a, MESH[n], forces=False) - C_ION / a


def total_pressure(a, n):
    return electrons(a, MESH[n])[1] - C_ION / (3 * a**4)


def divisions(a):
    return ceil(2 * pi / (a * SPACING) - 1e-12)


def fit_eos(lattice, energy):
    """Third-order Birch-Murnaghan form: cubic polynomial in V^(-2/3)."""
    x = (A_REF / lattice) ** 2 - 1
    poly = np.poly1d(np.polyfit(x, energy, 3))
    roots = [r.real for r in poly.deriv().roots
             if abs(r.imag) < 1e-10 and poly.deriv(2)(r.real) > 0]
    assert roots, "the fitted curve has no minimum"
    x0 = min(roots, key=abs)
    a0 = A_REF / sqrt(1 + x0)
    bulk = 4 / 9 * (1 + x0) ** 2 * poly.deriv(2)(x0) / a0**3
    rms = np.sqrt(np.mean((poly(x) - energy) ** 2))
    return a0, bulk, rms


print(f"electrons per cell {N_EL:.0f}; DEPTH {DEPTH:.1f} hartree bohr^3; "
      f"WIDTH {WIDTH:.1f} bohr; kT {KT:.3f} hartree")
print(f"plane waves per k-point {MESH[12].counts.min()} to "
      f"{MESH[12].counts.max()} (|kappa+m|^2 <= {CUTOFF}); "
      f"ionic constant C {C_ION:.5f} hartree bohr")

# Symmetry folding against the complete mesh
full = np.array([[(x if x <= 2 else x - 4) / 4 for x in p]
                 for p in product(range(4), repeat=3)])
whole = electrons(A_REF, Mesh(full, np.full(64, 1 / 64)))
folded = electrons(A_REF, MESH[4])
assert np.allclose(whole, folded, atol=1e-10)

# Analytic pressure against differences of F at fixed reduced coordinates
step_a = 1e-3
a_test = 4.9
dv = (a_test + step_a) ** 3 - (a_test - step_a) ** 3
print(f"pressure tests at a = {a_test:.2f} bohr")
for n in (3, 12, 13):
    numeric = -(total_energy(a_test + step_a, n)
                - total_energy(a_test - step_a, n)) / dv
    analytic = total_pressure(a_test, n)
    assert abs(numeric - analytic) < 1e-7
    print(f"n={n:2d}: analytic P {analytic*GPA:9.4f} GPa, "
          f"finite difference {numeric*GPA:9.4f} GPa")

# Freezing Cartesian k gives another derivative
frozen = []
for a in (a_test + step_a, a_test - step_a):
    moved = MESH[12].points * a / a_test
    frozen.append(electrons(a, MESH[12], points=moved, forces=False) - C_ION / a)
p_frozen = -(frozen[0] - frozen[1]) / dv
k_term = electrons(a_test, MESH[12])[2]
p_true = total_pressure(a_test, 12)
assert abs(p_frozen - (p_true - k_term / (3 * a_test**3))) < 1e-7
assert abs(p_frozen - p_true) * GPA > 1
print(f"n=12, Cartesian k frozen: finite difference {p_frozen*GPA:.4f} GPa")

# Free electrons, kT scaled as 1/a^2: relative mesh error independent of volume
ratios = []
for a in (4.8, 5.2):
    temp = KT * (A_REF / a) ** 2
    coarse = electrons(a, MESH[12], depth=0, kT=temp, forces=False)
    fine = electrons(a, MESH[N_REF], depth=0, kT=temp, forces=False)
    ratios.append(coarse / fine - 1)
    print(f"free electrons, a={a:.2f} bohr: relative F error of n=12 "
          f"{ratios[-1]:.6e}")
assert abs(ratios[0] - ratios[1]) < 1e-10

# Volume scan
scan = np.linspace(4.8, 5.2, 11)
energy = {n: np.array([total_energy(a, n) for a in scan])
          for n in (12, 13, N_REF)}
chosen = np.array([divisions(a) for a in scan])
assert set(chosen) == {12, 13}
energy["rule"] = np.array([energy[n][i] for i, n in enumerate(chosen)])
print(f"requested spacing {SPACING:.3f} 1/bohr; errors relative to n={N_REF}")
print("a (bohr)  rule n  spacing (1/bohr)  error n=12 (meV)  error n=13 (meV)")
error = {n: energy[n] - energy[N_REF] for n in (12, 13)}
for i, a in enumerate(scan):
    print(f"{a:7.2f} {chosen[i]:7d} {2*pi/a/chosen[i]:14.5f} "
          f"{error[12][i]*MEV:17.3f} {error[13][i]*MEV:17.3f}")

# The step and its effect on numerical pressures
a_star = 2 * pi / (12 * SPACING)
jump = total_energy(a_star, 12) - total_energy(a_star, 13)
p12, p13 = total_pressure(a_star, 12), total_pressure(a_star, 13)
print(f"switch at a = {a_star:.5f} bohr; step F12-F13 = {jump*MEV:.3f} meV")
print(f"analytic P at switch: n=13 {p13*GPA:.3f} GPa, n=12 {p12*GPA:.3f} GPa")
for n in (12, 13):
    assert np.max(np.abs(np.diff(error[n]))) < abs(jump) / 3
for half in (0.02, 0.005):
    low, high = a_star - half, a_star + half
    delta_v = high**3 - low**3
    p_cross = -(total_energy(high, divisions(high))
                - total_energy(low, divisions(low))) / delta_v
    predicted = (p12 + p13) / 2 - jump / delta_v
    assert abs(p_cross - predicted) < 1e-6
    print(f"difference across step, a* +/- {half:.3f} bohr: "
          f"P {p_cross*GPA:.3f} GPa, predicted {predicted*GPA:.3f} GPa")

# The step belongs to k sampling: basis and mesh convergence
large = [electrons(a_star, reduced_mesh(n, LARGE_CUTOFF), forces=False)
         for n in (12, 13)]
jump_large = large[0] - large[1]
print(f"same step with |kappa+m|^2 <= {LARGE_CUTOFF}: {jump_large*MEV:.3f} meV")
assert abs(jump_large - jump) < 0.1 * abs(jump)
jump_dense = total_energy(a_star, 24) - total_energy(a_star, 25)
print(f"F24-F25 at the same a: {jump_dense*MEV:.4f} meV")
assert abs(jump_dense) < 0.3 * abs(jump)

# Equation-of-state fits compared with the analytic pressure
fits = {key: fit_eos(scan, values) for key, values in energy.items()}
print("fit: a0 (bohr), bulk modulus (GPa), rms residual (meV), "
      "analytic P at a0 (GPa)")
mismatch = {}
for key in (12, 13, "rule", N_REF):
    a0, bulk, rms = fits[key]
    n = divisions(a0) if key == "rule" else key
    p_at_min = total_pressure(a0, n)
    mismatch[key] = abs(p_at_min)
    print(f"{str(key):>4s}: {a0:.5f}  {bulk*GPA:.3f}  {rms*MEV:.4f}  "
          f"{p_at_min*GPA:.4f}")
for n in (12, 13):
    zero = brentq(lambda a: total_pressure(a, n), 4.8, 5.2, xtol=1e-7)
    print(f"n={n}: analytic pressure vanishes at a = {zero:.5f} bohr")
    assert abs(zero - fits[n][0]) < 0.002
    assert mismatch["rule"] > 5 * mismatch[n]
    assert fits["rule"][2] > 5 * fits[n][2]
    assert (abs(fits["rule"][0] - fits[N_REF][0])
            > abs(fits[n][0] - fits[N_REF][0]))
a0 = fits[12][0]
low, high = a0 - 0.05, a0 + 0.05
bulk_p = (-a0**3 * (total_pressure(high, 12) - total_pressure(low, 12))
          / (high**3 - low**3))
print(f"n=12: bulk modulus from analytic pressures {bulk_p*GPA:.3f} GPa")
assert abs(bulk_p / fits[12][1] - 1) < 0.05
safe_n = divisions(scan[0])
assert all(2 * pi / (a * safe_n) <= SPACING for a in scan)
print(f"single mesh meeting the requested spacing everywhere: n={safe_n}")
print("all tests passed")
```

It prints:

```
electrons per cell 3; DEPTH 10.0 hartree bohr^3; WIDTH 1.0 bohr; kT 0.010 hartree
plane waves per k-point 48 to 61 (|kappa+m|^2 <= 5.5); ionic constant C 7.33947 hartree bohr
pressure tests at a = 4.90 bohr
n= 3: analytic P    8.4785 GPa, finite difference    8.4785 GPa
n=12: analytic P    2.8491 GPa, finite difference    2.8491 GPa
n=13: analytic P    2.9170 GPa, finite difference    2.9170 GPa
n=12, Cartesian k frozen: finite difference -32.5201 GPa
free electrons, a=4.80 bohr: relative F error of n=12 -4.640868e-05
free electrons, a=5.20 bohr: relative F error of n=12 -4.640868e-05
requested spacing 0.105 1/bohr; errors relative to n=20
a (bohr)  rule n  spacing (1/bohr)  error n=12 (meV)  error n=13 (meV)
   4.80      13        0.10069            -2.027             2.472
   4.84      13        0.09986            -1.930             2.368
   4.88      13        0.09904            -1.836             2.271
   4.92      13        0.09824            -1.747             2.179
   4.96      13        0.09744            -1.661             2.093
   5.00      12        0.10472            -1.580             2.011
   5.04      12        0.10389            -1.503             1.933
   5.08      12        0.10307            -1.430             1.859
   5.12      12        0.10227            -1.361             1.788
   5.16      12        0.10147            -1.295             1.720
   5.20      12        0.10069            -1.233             1.654
switch at a = 4.98666 bohr; step F12-F13 = -3.645 meV
analytic P at switch: n=13 0.383 GPa, n=12 0.325 GPa
difference across step, a* +/- 0.020 bohr: P 1.677 GPa, predicted 1.675 GPa
difference across step, a* +/- 0.005 bohr: P 5.637 GPa, predicted 5.636 GPa
same step with |kappa+m|^2 <= 9.5: -3.656 meV
F24-F25 at the same a: 0.1260 meV
fit: a0 (bohr), bulk modulus (GPa), rms residual (meV), analytic P at a0 (GPa)
  12: 4.99889  43.747  0.0084  0.0005
  13: 5.00107  43.743  0.0084  0.0006
rule: 5.01231  45.416  0.6594  -0.3465
  20: 4.99998  43.745  0.0084  0.0006
n=12: analytic pressure vanishes at a = 4.99891 bohr
n=13: analytic pressure vanishes at a = 5.00109 bohr
n=12: bulk modulus from analytic pressures 43.703 GPa
single mesh meeting the requested spacing everywhere: n=13
all tests passed
```
